# Upper confidence limit on nucleus density when none are found

## Problem

In area-selective atomic layer deposition, a film should grow on one surface and leave a neighbouring nongrowth surface bare. A survey of 5 µm² of the nongrowth surface, made of five separate images of 1 µm² each, finds no nuclei. Assuming Poisson statistics, show that the 95 percent upper confidence limit on the density of nuclei is about 0.6 per µm². Explain what the 95 percent refers to.

**Conventions.** The unknown density \(n\) is the mean number of nuclei per unit area, and \(A\) is the total area imaged. The upper limit is one-sided: the whole 5 percent risk of error is spent on the case that the true density lies above the limit. The model assumes that

- nuclei occur independently of each other, with the same mean density everywhere;
- every nucleus whose centre lies in the imaged area is seen, and nothing else is counted;
- the area was fixed before anyone looked, so clean regions were not picked out afterwards.

## Hints

1. Divide the imaged area into many small cells. What is the probability that all of them are empty?
2. A large density makes an empty survey improbable. At which density does that probability fall to 5 percent?
3. To see why the answer deserves the name "95 percent limit", define a limit for every possible count, not for zero alone. Then ask how often the limit falls below the true density.
4. For that last question, find how the probability of at most \(k\) nuclei changes when the mean count rises.

## Full solution

### The probability of an empty survey

Let \(\mu=nA\) be the mean number of nuclei in the imaged area. Divide \(A\) into \(M\) equal cells, so small that two nuclei in one cell can be neglected. Each cell is occupied with probability \(\mu/M\), independently of the others. All cells are empty with probability

\[
P(0)=\left(1-\frac{\mu}{M}\right)^M .
\]

Take the logarithm and expand it for large \(M\):

\[
\ln P(0)=M\ln\left(1-\frac{\mu}{M}\right)
=-\mu-\frac{\mu^2}{2M}-\dots
\]

As \(M\to\infty\) only the first term survives, so

\[
P(0)=e^{-\mu}=e^{-nA}.
\]

The same cells give the probability of \(k\) nuclei. Choose which \(k\) cells are occupied:

\[
P(k)=\frac{M(M-1)\cdots(M-k+1)}{k!}\left(\frac{\mu}{M}\right)^k
\left(1-\frac{\mu}{M}\right)^{M-k}.
\]

For fixed \(k\) and \(M\to\infty\), the product \(M(M-1)\cdots(M-k+1)\) divided by \(M^k\) tends to 1, and the last factor tends to \(e^{-\mu}\). The result is the Poisson law,

\[
P(k)=\frac{\mu^k}{k!}e^{-\mu}.
\]

### The limit for zero nuclei

Let \(\alpha=0.05\) be the accepted risk. The upper limit \(n_U\) is the density at which an empty survey has probability \(\alpha\):

\[
e^{-n_UA}=\alpha .
\]

Taking logarithms gives \(-n_UA=\ln\alpha\), and therefore

\[
n_U=\frac{\ln(1/\alpha)}{A}.
\]

With \(\ln(1/0.05)=\ln 20=2.9957\) and \(A=5\) µm²,

\[
n_U=\frac{2.9957}{5\ \text{µm}^2}=0.599\ \text{µm}^{-2}\approx 0.6\ \text{µm}^{-2}.
\]

This is the required result. Expressed per square centimetre, it is \(6.0\times10^{7}\) cm⁻².

### Why this is a 95 percent limit

A confidence level describes a procedure, and a procedure must say what to report for any count. Write the probability of at most \(k\) nuclei as

\[
F_k(\mu)=\sum_{j=0}^{k}\frac{\mu^j}{j!}e^{-\mu},
\]

and let the limit \(U_k\) on the mean count satisfy \(F_k(U_k)=\alpha\). For \(k=0\) this is the equation solved above.

The limit \(U_k\) exists and is unique. Differentiating each term by the product rule gives

\[
\frac{dF_k}{d\mu}=e^{-\mu}\left[\sum_{j=1}^{k}\frac{\mu^{j-1}}{(j-1)!}-\sum_{j=0}^{k}\frac{\mu^j}{j!}\right].
\]

The first sum contains the powers \(\mu^0\) to \(\mu^{k-1}\), each cancelled by a term of the second. One term is left:

\[
\frac{dF_k}{d\mu}=-\frac{\mu^k}{k!}e^{-\mu}<0\qquad(\mu>0).
\]

Thus \(F_k\) falls steadily from 1 at \(\mu=0\) towards 0 at large \(\mu\), and crosses \(\alpha\) once.

The limits also increase with the count. At \(\mu=U_k\), the sum \(F_{k+1}\) has one more positive term than \(F_k\), so \(F_{k+1}(U_k)>\alpha\). Since \(F_{k+1}\) decreases, it reaches \(\alpha\) at a larger mean, and \(U_{k+1}>U_k\).

Now fix the true mean \(\mu\). The procedure fails when the observed count \(N\) gives a limit below the truth, \(U_N<\mu\). If \(\mu\le U_0\), no count does this and the procedure cannot fail. Otherwise let \(K\) be the largest count with \(U_K<\mu\). It exists because \(F_k(\mu)\) tends to 1 as \(k\) grows at fixed \(\mu\), so that \(F_k(\mu)>\alpha\), and hence \(U_k>\mu\), for all large \(k\). Because the limits increase with the count, failure means \(N\le K\), and

\[
P(\text{failure})=F_K(\mu)<F_K(U_K)=\alpha .
\]

The inequality holds because \(F_K\) decreases and \(\mu>U_K\). Whatever the true density, the reported limit is at or above it in at least 95 percent of surveys.

The statement is not that this particular surface has a 95 percent probability of lying below 0.6 µm⁻². Such a probability would need a further assumption about which densities were plausible before the survey.

### Two numerical tests

In the first test, 599 nuclei were scattered at random over 1000 µm², which is the limiting density, and five separate squares of 1 µm² were inspected. In 40 000 repetitions the squares were all empty in a fraction 0.0487 of cases, with a standard error of 0.0011. Because the number of nuclei on the surface is fixed rather than Poisson, the expected fraction is \((1-0.005)^{599}=0.0497\), slightly below 0.05, and the simulated value lies within one standard error of it.

In the second, the failure probability was summed from the Poisson law for true mean counts from 0.01 to just under 20, in steps of 0.01. Its largest value was 0.0500 to four decimals, and it did not exceed \(\alpha\).

### Reading the result

The chance of an empty survey shows how little 5 µm² can exclude:

| True density (µm⁻²) | Chance of finding none |
|---|---|
| 0.1 | 0.61 |
| 0.3 | 0.22 |
| 0.6 | 0.050 |
| 1.0 | 0.007 |

A surface with 0.3 nuclei per µm² passes such a survey more than one time in five. The figure 0.6 µm⁻² is a bound and not an estimate of the density, which may be far smaller.

The limit varies as \(1/A\): ten times the empty area gives one tenth of the limit. It depends more weakly on the risk, through \(\ln(1/\alpha)\). As \(\alpha\to0\) the limit grows without bound, since no finite empty area can rule out a given density with certainty.

The choice of a one-sided limit matters. A central two-sided 95 percent interval allots a risk of 0.025 to each end, and its upper end is \(\ln(40)/A=0.74\) µm⁻². A report should say which convention it uses.

A single nucleus would also have changed the answer. For \(k=1\) the condition is \((1+U_1)e^{-U_1}=0.05\), and its root gives \(U_1/A=0.95\) µm⁻².

### Finite nuclei and image edges

Real nuclei have size, and may compete for the deposited material. As a crude model of competition, let each nucleus exclude others from a zone of radius 50 nm, and keep the cells of the first step finite, with one zone per cell. The 5 µm² then hold \(M=637\) cells. Setting \((1-n_UA/M)^M=\alpha\) and solving for \(n_U\),

\[
n_U=\frac{M}{A}\left(1-\alpha^{1/M}\right)=0.598\ \text{µm}^{-2}.
\]

The change is about 0.2 percent of the simple limit, because at this density the zones cover little of the surface.

For the sizes chosen here, edges matter more. Suppose a nucleus of radius \(r\) is noticed when any part of it enters a square image of side \(L\). Its centre may then lie in the square, in one of four strips of area \(Lr\), or in one of four quarter discs at the corners:

\[
A_{\text{eff}}=L^2+4Lr+\pi r^2 .
\]

For \(L=1\) µm and \(r=10\) nm this is 1.040 µm² per image, and the limit falls to 0.576 µm⁻². Counting centres alone, as in the main solution, therefore gives a slightly cautious limit if fragments at the edges are in fact recognised.

## Variation 1: missed nuclei and uneven surfaces

**Question.** How does the limit change if each nucleus is detected with probability \(\eta=0.9\), if the local density varies by 50 percent from place to place, and if true lengths are 3 percent shorter than the scale bar says?

**Detection.** With \(N\) nuclei present, all are missed with probability \((1-\eta)^N\). Averaging over the Poisson law,

\[
P(0)=e^{-\mu}\sum_{N=0}^{\infty}\frac{[\mu(1-\eta)]^N}{N!}
=e^{-\mu}e^{\mu(1-\eta)}=e^{-\eta\mu}.
\]

Detection loss acts like a smaller area \(\eta A\), and the limit becomes \(2.9957/(0.9\times5)=0.666\) µm⁻².

**Uneven density.** Let the local density be \(gn\), where \(g\) has mean 1 and follows a gamma distribution of shape \(s\). Its relative standard deviation is \(1/\sqrt{s}\), so a spread of 0.5 means \(s=4\). If all the images lie in one place and share one value of \(g\),

\[
P(0)=\frac{s^s}{\Gamma(s)}\int_0^\infty g^{s-1}e^{-(s+\mu)g}\,dg
=\left(\frac{s}{s+\mu}\right)^s=\left(1+\frac{\mu}{s}\right)^{-s}.
\]

The integral equals \(\Gamma(s)/(s+\mu)^s\), which gives the second form. Since \(\ln(1+x)<x\) for \(x>0\), this probability exceeds \(e^{-\mu}\). An empty survey is easier to obtain by landing on a clean patch, and the simple limit is too low. Setting \(P(0)=\alpha\) and solving for \(\mu/A\),

\[
n_U=\frac{s}{A}\left(\alpha^{-1/s}-1\right)=\frac{4}{5}\left(20^{1/4}-1\right)\text{µm}^{-2}=0.892\ \text{µm}^{-2}.
\]

If instead the \(m=5\) images lie at places with independent values of \(g\), each has mean count \(\mu/m\), and the five probabilities multiply:

\[
P(0)=\left(1+\frac{\mu}{ms}\right)^{-ms}.
\]

This is the previous formula with \(s\) replaced by \(ms=20\), and the limit is 0.646 µm⁻². For the same total area and the same spread, distributing the images removes most of the penalty.

The one-place figure depends on the shape assumed for \(g\), not only on its spread. Suppose \(g=0\) on 20 percent of the surface and \(g=1.25\) elsewhere, which also has mean 1 and relative spread 0.5. A survey in one place is then empty with probability at least 0.2 at any density, and it sets no 95 percent limit. With five independent places the condition is \((0.2+0.8e^{-1.25\mu/5})^5=\alpha\), which gives 0.66 µm⁻², close to the gamma value.

**Length error.** The true area is \(0.97^2\) of the stated area, because the error enters twice. Alone, this raises the limit to 0.637 µm⁻².

**All three.** With the images at independent places, detection and length error both reduce the effective area:

\[
n_U=\frac{0.6463}{0.9\times0.97^2}\ \text{µm}^{-2}=0.763\ \text{µm}^{-2}.
\]

With all images in one place, the gamma model would instead give \(0.892/(0.9\times0.97^2)=1.05\) µm⁻². For these assumed imperfections and images at independent places, a fair statement is "below about 0.8 per µm²".

## Variation 2: thickness selectivity and device pads

**Question.** The film on the growth surface is \(t_g=10\) nm thick, and stray nuclei are hemispheres of radius \(r=10\) nm. What thickness selectivity does the survey guarantee? How many nuclei could one million nongrowth pads of 20 nm by 20 nm carry, and what empty area would bring that limit down to one?

**Selectivity.** Each hemisphere has volume \(\tfrac{2}{3}\pi r^3=2094\) nm³. With \(1\ \text{µm}^{-2}=10^{-6}\ \text{nm}^{-2}\), the mean stray thickness at the limit is

\[
t_n=0.599\times10^{-6}\ \text{nm}^{-2}\times2094\ \text{nm}^3=1.25\times10^{-3}\ \text{nm}.
\]

The thickness selectivity is then

\[
S=\frac{t_g-t_n}{t_g+t_n}=0.99975 .
\]

Because \(S\) rises when \(t_n\) falls, this is a lower bound at 95 percent confidence, for nuclei of this size and no other stray material.

**Pads.** One pad has area \(a=4.0\times10^{-4}\) µm². At the limit, the chance that it holds the centre of a nucleus is \(1-e^{-n_Ua}\approx n_Ua=2.4\times10^{-4}\). A million pads would carry about 240 nuclei. A selectivity within 0.03 percent of unity is thus compatible with hundreds of defective pads: the first quantity averages volume, while the second counts events.

If the nongrowth surface continues around the pad, a nucleus centred outside can also touch it. The edge formula with \(L=2r\) gives an area of \((12+\pi)r^2\) in place of \(4r^2\), so nearly four times as many nuclei would matter.

**Area needed.** One expected centre on \(N_p=10^6\) pads corresponds to a density \(1/(N_pa)=0.0025\) µm⁻². The empty area that sets the limit there is

\[
A=\ln(1/\alpha)\,N_pa=2.9957\times400\ \text{µm}^2\approx1200\ \text{µm}^2,
\]

about three times the total area of the pads. A surface that just meets the target would pass this survey only 5 percent of the time. To pass with probability one half, its density must be \(\ln2/A\), a little under a quarter of the target.

**Effect of imperfections.** The parameters are round values chosen for illustration and do not describe a measured process. The pad estimates also assume that nuclei form on small pads at the same density as on the surveyed surface. On a real pattern the density may depend on pad size and on the distance to a growth surface, so a survey of a large uniform area need not carry over to the pads. The imperfections assumed in Variation 1 move the limit from 0.60 to 0.76 µm⁻², and at fixed pad area the number of nuclei allowed on the pads rises in the same proportion. Nuclei that form late are small and may fall below the resolution of the microscope. If a whole size class is invisible, \(\eta=0\) for that class and the survey sets no limit on it, however large the area.

## Calculated quantities

```
Imaged area: 5.0 um^2 in 5 images
Mean count at the limit, ln(1/0.05): 2.9957
95% one-sided upper limit: 0.5991 per um^2
Same limit: 5.991e+07 per cm^2
Upper end of two-sided 95% interval: 0.7378 per um^2
One-sided limit if 1 nucleus were seen: 0.9488 per um^2
Simulated surveys: 40000, nuclei on each surface: 599
Simulated surface area: 1000 um^2
Simulated empty fraction at the limit: 0.0487
Standard error of that fraction: 0.0011
Largest failure probability in coverage scan: 0.0500
Chance of empty survey at 0.1 per um^2: 0.6065
Chance of empty survey at 0.3 per um^2: 0.2231
Chance of empty survey at 0.6 per um^2: 0.0498
Chance of empty survey at 1.0 per um^2: 0.0067
Nucleus radius: 10 nm, film thickness: 10 nm
Volume of one hemispherical nucleus: 2094.4 nm^3
Mean stray thickness at the limit: 1.255e-03 nm
Thickness selectivity at the limit: 0.999749
Pad side: 20 nm, pad area: 4.0e-04 um^2, pads: 1000000
Chance of a nucleus on one pad at the limit: 2.396e-04
Expected nuclei on all pads at the limit: 239.7
Density for 1 expected nucleus on all pads: 0.0025 per um^2
Empty area needed to show that density: 1198 um^2
Limit with detection probability 0.9: 0.6657 per um^2
Relative spread of local density: 0.5, gamma shape: 4
Limit with spread, all images in one place: 0.8918 per um^2
Limit with spread, independent places: 0.6463 per um^2
Exclusion radius: 50 nm, cells: 637
Limit with exclusion: 0.5977 per um^2
Effective area of one image with edge counting: 1.0403 um^2
Limit with edge counting: 0.5759 per um^2
Limit with 3% length error: 0.6368 per um^2
Combined limit (detection, spread over independent places, length):
  0.7633 per um^2
```
